# Electrode density of states and the rate of outer-sphere electron transfer: test program

```python
"""Does doubling an electrode's density of states double an outer-sphere rate?
Result under test: 1/k = 1/k_NA + 1/k_SC is an upper bound on k, close to it,
and doubling the density of states multiplies k by 2(1+g)/(1+2g), g=k_NA/k_SC.
k_NA: nonadiabatic rate, proportional to Gamma = 2 pi V^2 rho.
k_SC: solvent-controlled rate, independent of Gamma.
V: coupling to one metal atom's orbital; rho: density of states on that atom, one spin;
tau: solvent relaxation time.
x: solvent coordinate, U_O = lam x^2, U_R = lam (1-x)^2; b = lam/kT.
Reduced rates are k*tau; reduced exchange rate is gamma = Gamma*tau/hbar.
Level broadening and a spread of distances are treated as corrections.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh, eig_banded
from scipy.special import digamma, expit

# Inputs: rough values for a metallocene-type probe in a viscous plating liquid
lam = 1.0                 # eV
temperature = 298.15      # K
tau = 100e-12             # s
rho = 0.3                 # states per eV per atom, one spin (assumed; gold has about half this)
couplings = [0.5e-3, 5e-3, 30e-3]   # eV
kappa = 10.0              # 1/nm, decay of Gamma with distance
diffusivity = 3e-7        # cm^2/s, reactant
kT = const.k * temperature / const.e
hbar = const.hbar / const.e          # eV s
b = lam / kT

x = np.linspace(-0.5, 1.5, 20001)
between = slice(5000, 15001)         # x from 0 to 1, well to well
left = slice(0, 10001)               # x up to the barrier top


# ---------- golden-rule width from unitary dynamics (hbar = 1) ----------
def decay_rate(hamiltonian, t1=40.0, t2=100.0):
    energy, vec = eigh(hamiltonian)
    weight = vec[0] ** 2
    p1, p2 = [abs(np.sum(weight * np.exp(-1j * energy * t))) ** 2
              for t in (t1, t2)]
    return np.log(p1 / p2) / (t2 - t1)


def flat_band(number, coupling):
    h = np.diag(np.concatenate(([0.0], np.linspace(-1, 1, number))))
    h[0, 1:] = h[1:, 0] = coupling
    return h


def chain(number, end_hop):
    hop = np.ones(number)
    hop[0] = end_hop
    return np.diag(hop, 1) + np.diag(hop, -1)


v_state = np.sqrt(0.01 * 0.005 / (2 * np.pi))
flat_1 = decay_rate(flat_band(401, v_state))
flat_2 = decay_rate(flat_band(801, v_state))
assert abs(flat_1 / (2 * np.pi * v_state**2 / 0.005) - 1) < 0.03
assert abs(flat_2 / flat_1 - 2) < 0.05
chain_1 = decay_rate(chain(201, 0.1))
chain_2 = decay_rate(chain(402, 0.1))
# end-site density of states of a long chain with unit hopping is 1/pi
assert abs(chain_1 / (2 * 0.1**2) - 1) < 0.03
assert abs(chain_2 / chain_1 - 1) < 0.01


# ---------- limiting rates by quadrature ----------
def mean_force(bb):
    return -np.logaddexp(-bb * x**2, -bb * (1 - x)**2)


def reduced_na(bb):
    """k_NA*tau for gamma = 1: Fermi factor averaged over the O well."""
    gauss = np.sqrt(bb / np.pi) * np.exp(-bb * x**2)
    return trapezoid(gauss * expit(-bb * (1 - 2 * x)), x)


def reduced_sc(bb):
    barrier = trapezoid(np.exp(mean_force(bb)[between]), x[between])
    return 1 / (2 * bb) / (np.sqrt(np.pi / bb) * barrier)


def trial_constants(bb):
    """Resistance factors of the two limiting current patterns."""
    free = mean_force(bb)
    f = expit(-bb * (1 - 2 * x))
    rung = f * expit(bb * (1 - 2 * x)) * np.exp(-free)
    fprime = 2 * bb * f * expit(bb * (1 - 2 * x))
    c_rung = trapezoid(rung, x) * trapezoid(
        (fprime**2 / rung)[between], x[between])
    current_r = cumulative_trapezoid(rung, x, initial=0) / trapezoid(rung, x)
    current_o = current_r[::-1]      # mirror symmetry about x = 1/2
    xs = x[between]
    rails = (current_o[between]**2 * np.exp(bb * xs**2)
             + current_r[between]**2 * np.exp(bb * (1 - xs)**2))
    c_rail = trapezoid(rails, xs) / trapezoid(np.exp(free[between]), xs)
    return c_rung, c_rail


big = 400.0      # large lam/kT, where the closed forms should hold
na_closed = lambda bb: np.sqrt(np.pi / (4 * bb)) * np.exp(-bb / 4)
sc_closed = lambda bb: np.sqrt(bb / np.pi) / np.pi * np.exp(-bb / 4)
assert abs(reduced_na(big) / na_closed(big) - 1) < 0.01
assert abs(reduced_sc(big) / sc_closed(big) - 1) < 0.01
cusp = np.exp(big * np.minimum(x**2, (1 - x)**2))[between]
rounding = (trapezoid(cusp, x[between])
            / trapezoid(np.exp(mean_force(big)[between]), x[between]))
assert abs(rounding / (4 / np.pi) - 1) < 0.01
big_rung, big_rail = trial_constants(big)
assert abs(big_rung / (np.pi**2 / 8) - 1) < 0.02
assert abs(big_rail / (16 * np.log(2) / np.pi**2) - 1) < 0.02

na_unit, sc = reduced_na(b), reduced_sc(b)
c_rung, c_rail = trial_constants(b)
worst = (c_rung - 1) * (c_rail - 1) / (c_rung + c_rail - 2)


# ---------- full two-state diffusion problem ----------
def relaxation_rate(gamma, nodes=601):
    """k*tau = half the slowest nonzero relaxation eigenvalue."""
    grid = np.linspace(-0.6, 1.6, nodes)
    hop = 1 / (2 * b) / (grid[1] - grid[0])**2
    f = expit(-b * (1 - 2 * grid))
    empty = expit(b * (1 - 2 * grid))
    band = np.zeros((3, 2 * nodes))
    for k, (u, loss) in enumerate([(b * grid**2, f),
                                   (b * (1 - grid)**2, empty)]):
        out = gamma * loss
        step = np.diff(u)
        out[:-1] += hop * np.exp(-step / 2)
        out[1:] += hop * np.exp(step / 2)
        band[0, k::2] = out
    band[1, 0::2] = -gamma * np.sqrt(f * empty)
    band[2, :-2] = -hop
    values = eig_banded(band, lower=True, eigvals_only=True,
                        select='i', select_range=(0, 1))
    return values[1] / 2


def interpolated(gamma, plateau=None):
    return 1 / (1 / (gamma * na_unit) + 1 / (sc if plateau is None else plateau))


deviations = []
for ratio in np.logspace(-2, 2, 9):
    gamma = ratio * sc / na_unit
    resistance = 1 / relaxation_rate(gamma)
    r_na, r_sc = 1 / (gamma * na_unit), 1 / sc
    # 0.3 % allows for the grid and for the finite barrier height
    assert resistance > 0.997 * (r_na + r_sc)
    assert resistance < 1.003 * min(r_sc + c_rung * r_na, r_na + c_rail * r_sc)
    deviations.append(resistance / (r_na + r_sc) - 1)


# ---------- level broadening ----------
def occupation(h, width):
    """Occupation of a Lorentzian level; h and width in units of kT."""
    return 0.5 - digamma(0.5 + (width / 2 + 1j * h) / (2 * np.pi)).imag / np.pi


def broadened_force(width):
    slope = 2 * b * (x - occupation(b * (1 - 2 * x), width))
    return cumulative_trapezoid(slope, x, initial=0)


def broadened_plateau(width):
    free = broadened_force(width)
    free = free - free[5000]
    return 1 / (2 * b) / (trapezoid(np.exp(-free[left]), x[left])
                          * trapezoid(np.exp(free[between]), x[between]))


level, width = 3.0, 0.8
lorentz = lambda e: (expit(-e) * width / (2 * np.pi)
                     / ((e - level)**2 + width**2 / 4))
direct = quad(lorentz, -np.inf, level)[0] + quad(lorentz, level, np.inf)[0]
assert abs(direct - occupation(level, width)) < 1e-6
assert abs(broadened_plateau(1e-8) / sc - 1) < 0.003
drop_factor = (digamma(0.5 + 1j * b / (2 * np.pi)).real
               - digamma(0.5)) / (2 * np.pi)
sharp, broad = broadened_force(0.0), broadened_force(0.02)
drop = (sharp[10000] - sharp[5000]) - (broad[10000] - broad[5000])
assert abs(drop / (0.02 * drop_factor) - 1) < 0.03

# smallest effect of doubling, for three solvent relaxation times, from the
# series formula with overdamped motion; at 1 ps solvent inertia can matter
widths = 0.02e-3 * 2 ** (np.arange(50) / 4)          # eV
plateaus = np.array([broadened_plateau(w / kT) for w in widths])
least = []
for t in (1e-12, 10e-12, 100e-12):
    rate = 1 / (1 / (widths * t / hbar * na_unit) + 1 / plateaus)
    factor = rate[4:] / rate[:-4]
    j = int(np.argmin(factor))
    assert 0 < j < len(factor) - 1     # a true interior minimum
    least.append((t, widths[j], factor[j], factor[-1]))
assert least[0][2] > least[1][2] > least[2][2] > 1
assert least[2][2] < 1.08

# ---------- worked example ----------
print(f"lambda = {lam:.2f} eV, T = {temperature:.2f} K, kT = {kT*1e3:.2f} meV")
print(f"lambda/kT = {b:.2f}, barrier lambda/4 = {lam/4:.3f} eV")
print(f"tau = {tau*1e12:.0f} ps, hbar/tau = {hbar/tau*1e6:.3f} ueV")
print(f"rho = {rho:.2f} states/eV/atom/spin, doubled to {2*rho:.2f}")
print(f"decay ratio, states doubled at fixed V: {flat_2/flat_1:.3f}")
print(f"decay ratio, chain length doubled: {chain_2/chain_1:.4f}")
print(f"k_SC = {sc/tau:.3e} 1/s (quadrature)")
print(f"k_SC = {sc_closed(b)/tau:.3e} 1/s (closed form)")
print(f"k_NA closed form / quadrature = {na_closed(b)/na_unit:.3f}")
crossover = sc / na_unit * hbar / tau
crossover_closed = 2 * b * hbar / (np.pi**2 * tau)
assert abs(crossover / crossover_closed - 1) < 0.04
print(f"crossover Gamma (g=1) = {crossover*1e6:.1f} ueV (quadrature)")
print(f"crossover Gamma (g=1) = {crossover_closed*1e6:.1f} ueV (closed form)")
print(f"bound constants here: rung {c_rung:.4f}, rail {c_rail:.4f}")
print(f"large-barrier constants: rung {np.pi**2/8:.4f}, "
      f"rail {16*np.log(2)/np.pi**2:.4f}")
print(f"largest allowed excess of 1/k = {100*worst:.1f} %")
print(f"largest excess found in scan = {100*max(deviations):.1f} %")

for coupling in couplings:
    big_gamma = 2 * np.pi * coupling**2 * rho
    gamma = big_gamma * tau / hbar
    g = gamma * na_unit / sc
    full_1, full_2 = relaxation_rate(gamma), relaxation_rate(2 * gamma)
    predicted = 2 * (1 + g) / (1 + 2 * g)
    assert abs(full_2 / full_1 / predicted - 1) < 0.04
    assert 1 < full_2 / full_1 < 2.001
    with_width = (interpolated(2*gamma, broadened_plateau(2*big_gamma/kT))
                  / interpolated(gamma, broadened_plateau(big_gamma/kT)))
    print(f"V = {coupling*1e3:.1f} meV: Gamma = {big_gamma*1e6:.3f} ueV, "
          f"g = {g:.4f}")
    print(f"  k_NA = {gamma*na_unit/tau:.3e} 1/s")
    print(f"  k interpolated = {interpolated(gamma)/tau:.3e} 1/s")
    print(f"  k full diffusion = {full_1/tau:.3e} 1/s")
    print(f"  doubling factor: formula {predicted:.3f}, "
          f"full {full_2/full_1:.3f}")
    print(f"  doubling factor with broadening (series) = {with_width:.3f}")

# distance average for the strongest coupling at contact, with lam the same at
# all distances (no image charge) and without level broadening
g0, gamma0 = g, gamma
steps = np.arange(-2, 27)            # Gamma falls by sqrt(2) per step
local = np.array([relaxation_rate(gamma0 * 2.0 ** (-s / 2)) for s in steps])
dz = np.log(2) / 2                   # in units of 1/kappa
sum_1, sum_2 = trapezoid(local[2:], dx=dz), trapezoid(local, dx=dz)
formula_1, formula_2 = sc * np.log(1 + g0), sc * np.log(1 + 2 * g0)
assert 0.92 < sum_1 / formula_1 < 1.005
assert abs((sum_2 / sum_1) / (formula_2 / formula_1) - 1) < 0.02
length_cm = 1e-7 / kappa
print(f"kappa = {kappa:.1f} 1/nm, zone shift ln2/kappa = "
      f"{np.log(2)/kappa:.4f} nm")
print(f"k_het formula = {formula_1/tau*length_cm:.4f} cm/s")
print(f"k_het full diffusion = {sum_1/tau*length_cm:.4f} cm/s")
print(f"k_het doubling factor: formula {formula_2/formula_1:.3f}, "
      f"full {sum_2/sum_1:.3f}")

# sizes of neglected effects
print(f"barrier drop / Gamma = {drop_factor:.3f}")
print(f"barrier drop at V = 30 meV: {drop_factor*big_gamma*1e3:.3f} meV")
for t, w, factor, end in least:
    print(f"tau = {t*1e12:.0f} ps: least doubling factor (series, overdamped) {factor:.3f} "
          f"at Gamma = {w*1e3:.2f} meV")
print(f"doubling factor from Gamma = {widths[-5]*1e3:.1f} meV, "
      f"tau = 100 ps: {least[2][3]:.2f}")
move_time = length_cm**2 / (2 * diffusivity)
cross_time = tau / b
assert cross_time < move_time < tau / sc
print(f"reactant diffusivity = {diffusivity:.1e} cm2/s")
print(f"time to diffuse 1/kappa = {move_time*1e12:.0f} ps")
print(f"time to diffuse across barrier top = {cross_time*1e12:.2f} ps")
print(f"1/k_SC = {tau/sc*1e6:.2f} us")
print(f"rate factor for a 5 mV local shift = {np.exp(0.005/(2*kT)):.3f}")
print("tests ok")
```

Running it gives:

```
lambda = 1.00 eV, T = 298.15 K, kT = 25.69 meV
lambda/kT = 38.92, barrier lambda/4 = 0.250 eV
tau = 100 ps, hbar/tau = 6.582 ueV
rho = 0.30 states/eV/atom/spin, doubled to 0.60
decay ratio, states doubled at fixed V: 2.007
decay ratio, chain length doubled: 1.0000
k_SC = 6.178e+05 1/s (quadrature)
k_SC = 6.660e+05 1/s (closed form)
k_NA closed form / quadrature = 1.059
crossover Gamma (g=1) = 51.0 ueV (quadrature)
crossover Gamma (g=1) = 51.9 ueV (closed form)
bound constants here: rung 1.1798, rail 1.0763
large-barrier constants: rung 1.2337, rail 1.1237
largest allowed excess of 1/k = 5.4 %
largest excess found in scan = 2.5 %
V = 0.5 meV: Gamma = 0.471 ueV, g = 0.0092
  k_NA = 5.711e+03 1/s
  k interpolated = 5.659e+03 1/s
  k full diffusion = 5.655e+03 1/s
  doubling factor: formula 1.982, full 1.981
  doubling factor with broadening (series) = 1.982
V = 5.0 meV: Gamma = 47.124 ueV, g = 0.9244
  k_NA = 5.711e+05 1/s
  k interpolated = 2.968e+05 1/s
  k full diffusion = 2.897e+05 1/s
  doubling factor: formula 1.351, full 1.350
  doubling factor with broadening (series) = 1.352
V = 30.0 meV: Gamma = 1696.460 ueV, g = 33.2800
  k_NA = 2.056e+07 1/s
  k interpolated = 5.998e+05 1/s
  k full diffusion = 5.971e+05 1/s
  doubling factor: formula 1.015, full 1.017
  doubling factor with broadening (series) = 1.047
kappa = 10.0 1/nm, zone shift ln2/kappa = 0.0693 nm
k_het formula = 0.0218 cm/s
k_het full diffusion = 0.0215 cm/s
k_het doubling factor: formula 1.192, full 1.194
barrier drop / Gamma = 0.603
barrier drop at V = 30 meV: 1.022 meV
tau = 1 ps: least doubling factor (series, overdamped) 1.404 at Gamma = 8.61 meV
tau = 10 ps: least doubling factor (series, overdamped) 1.137 at Gamma = 3.62 meV
tau = 100 ps: least doubling factor (series, overdamped) 1.044 at Gamma = 1.08 meV
doubling factor from Gamma = 48.7 meV, tau = 100 ps: 2.05
reactant diffusivity = 3.0e-07 cm2/s
time to diffuse 1/kappa = 167 ps
time to diffuse across barrier top = 2.57 ps
1/k_SC = 1.62 us
rate factor for a 5 mV local shift = 1.102
tests ok
```
